\section*{Grating Period and Lifetime of Metal Emitters under Surface Diffusion}

\section{The question}

A hot metal emitter carries a shallow sinusoidal grating whose period is chosen to shape its thermal radiation. The metal stays solid, yet the grating slowly disappears as atoms move along its surface. Why does halving the period shorten the grating's lifetime sixteenfold when isotropic surface diffusion controls the flattening?

\section{The mechanism: half the material, eight times the flow}

Let the surface height be
\begin{equation}
h(x,t)=a(t)\cos kx,\qquad k=\frac{2\pi}{\lambda},\qquad ak\ll1 ,
\end{equation}
with no variation along the grooves. Lifetime means the time in which the amplitude $a$ falls to $1/e$ of its starting value. The two gratings compared have the same material, temperature and starting amplitude.

An atom on a crest is less well bound than one in a trough, because removing material from a crest reduces the surface area. The excess chemical potential is proportional to curvature, which scales as $ak^2$. Halving the period makes it four times larger. The distance from crest to trough is also halved, so the potential gradient, and with it the atomic flow, becomes eight times larger.

The material to be moved changes too. A hump of fixed height has half the cross-section when its width is halved. Eight times the flow drains half the material in one sixteenth of the time.

\section{From surface energy to the formula}

\subsection{The driving potential}

Let $\gamma$ be the surface energy per area, the same for every orientation. Per unit length along the grooves, the energy is
\begin{equation}
E=\gamma\int\sqrt{1+h_x^2}\,dx ,
\end{equation}
where subscripts denote derivatives. A small change $\delta h$ over a periodic surface gives
\begin{align}
\delta E&=\gamma\int\frac{h_x}{\sqrt{1+h_x^2}}\,\delta h_x\,dx
=-\gamma\int\kappa\,\delta h\,dx,\\
\kappa&=\partial_x\!\left(\frac{h_x}{\sqrt{1+h_x^2}}\right).
\end{align}
The second form follows by integration by parts; the end terms cancel by periodicity. Each added atom brings a volume $\Omega$, so its excess chemical potential relative to a flat surface is
\begin{equation}
\mu=\Omega\frac{\delta E}{\delta h}=-\Omega\gamma\kappa
\simeq-\Omega\gamma h_{xx}=\Omega\gamma ak^2\cos kx .
\label{mu}
\end{equation}
It is positive on crests, as the mechanism requires.

\subsection{The atomic flow}

Let $\nu$ be the number of mobile sites per area and $D_s$ the mass-transport diffusivity paired with it. Consider hops of length $\ell$. Without bias, the rate in each direction is $D_s/\ell^2$. A potential difference $\Delta\mu$ to the right-hand neighbour multiplies the forward rate by $e^{-\Delta\mu/2k_BT}$ and the reverse rate by $e^{+\Delta\mu/2k_BT}$. Their ratio then satisfies detailed balance. A strip of width $\ell$ holds $\nu\ell$ sites per unit groove length, so the net flow is
\begin{align}
J&=\nu\ell\,\frac{D_s}{\ell^2}
\left(e^{-\Delta\mu/2k_BT}-e^{\Delta\mu/2k_BT}\right)\nonumber\\
&=-\frac{2\nu D_s}{\ell}\sinh\frac{\Delta\mu}{2k_BT}
\simeq-\frac{D_s\nu}{k_BT}\,\mu_x .
\end{align}
The last step uses $|\Delta\mu|\ll k_BT$ and $\Delta\mu\simeq\ell\mu_x$.

\subsection{The decay law}

The volume flow is $q=\Omega J$. Inserting $\mu=-\Omega\gamma h_{xx}$ gives
\begin{equation}
q=Bh_{xxx},\qquad
B=\frac{D_s\gamma\Omega^2\nu}{k_BT}.
\end{equation}
If more material leaves an interval than enters it, the surface there sinks. Volume conservation therefore reads
\begin{equation}
h_t=-q_x=-Bh_{xxxx}.
\label{linear}
\end{equation}
Four derivatives of $\cos kx$ return $k^4\cos kx$, so
\begin{equation}
\frac{da}{dt}=-Bk^4a,\qquad a(t)=a_0e^{-t/\tau},
\end{equation}
\begin{equation}
\boxed{\tau=\frac1{Bk^4}=\frac{\lambda^4}{16\pi^4B}} .
\label{tau}
\end{equation}
At fixed $B$, replacing $\lambda$ by $\lambda/2$ divides $\tau$ by $2^4=16$.

The material budget gives the same answer. A hump between $x=-\pi/2k$ and $x=\pi/2k$ has cross-section
\begin{equation}
A=\int_{-\pi/2k}^{\pi/2k}a\cos kx\,dx=\frac{2a}{k}.
\end{equation}
The flow is $q=Bak^3\sin kx$, directed outward with magnitude $Bak^3$ at both edges. Hence
\begin{equation}
\frac{dA}{dt}=-2Bak^3,\qquad
\frac{A}{|dA/dt|}=\frac{2a/k}{2Bak^3}=\frac1{Bk^4}.
\end{equation}
Three powers of $k$ come from the flow and the fourth from the size of the hump.

Other definitions of lifetime keep the factor 16 if both gratings must fall to the same fraction $f$ of their starting amplitudes: the time is $\tau\ln(1/f)$ for each. Equation (\ref{linear}) also covers a shallow profile with several Fourier components. The $n$th harmonic decays $n^4$ times faster than the fundamental, so fine details vanish before the main corrugation.

\section{How shallow is shallow?}

At finite slope the gradient must be taken along the surface, whose length element is $ds=\sqrt{1+h_x^2}\,dx$. With $q=B\,\partial_s\kappa$, conservation gives
\begin{equation}
h_t=-B\,\partial_x\!\left[
\frac{1}{\sqrt{1+h_x^2}}\,\partial_x\kappa\right].
\label{full}
\end{equation}
Put $\theta=kx$ and $\epsilon=ak$. To second relative order in $\epsilon$,
\begin{align}
\kappa&=\frac{h_{xx}}{(1+h_x^2)^{3/2}}
\simeq-ak^2\cos\theta\left(1-\tfrac32\epsilon^2\sin^2\theta\right),\\
\kappa_x&\simeq ak^3\sin\theta
\left(1-\tfrac32\epsilon^2\sin^2\theta+3\epsilon^2\cos^2\theta\right)\nonumber\\
&=ak^3\sin\theta\left(1+3\epsilon^2-\tfrac92\epsilon^2\sin^2\theta\right).
\end{align}
Multiplication by $(1+h_x^2)^{-1/2}\simeq1-\tfrac12\epsilon^2\sin^2\theta$ gives
\begin{equation}
q\simeq Bak^3\sin\theta\left(1+3\epsilon^2-5\epsilon^2\sin^2\theta\right).
\end{equation}
Since $\sin^3\theta=\tfrac34\sin\theta-\tfrac14\sin3\theta$, the coefficient of $\sin\theta$ is $1+3\epsilon^2-\tfrac{15}{4}\epsilon^2=1-\tfrac34\epsilon^2$. The fundamental therefore obeys
\begin{equation}
\frac{da}{dt}\simeq-\frac a\tau\left(1-\tfrac34a^2k^2\right).
\end{equation}
The third harmonic produced by the slope has relative amplitude of order $\epsilon^2$. It acts back on the fundamental at relative order $\epsilon^4$, which is omitted here.

Separating variables and expanding the reciprocal gives the time from $a_0$ to $a_f$:
\begin{align}
t&\simeq\tau\int_{a_f}^{a_0}\left(\frac1a+\frac34k^2a\right)da\nonumber\\
&=\tau\left[\ln\frac{a_0}{a_f}+\frac38k^2(a_0^2-a_f^2)\right].
\label{time}
\end{align}
For $a_f=a_0/e$, the relative correction is $\tfrac38(a_0k)^2(1-e^{-2})$. At equal starting amplitude the finer grating is steeper and has the larger correction, so its advantage in speed is slightly less than 16.

If the two gratings instead have the same shape, $a_0/\lambda$ is equal and the factor 16 survives at finite slope. Set $x=sX$, $h=sH$ and $t=s^4T$ in equation (\ref{full}). Slopes do not change, curvature gains a factor $s^{-1}$, and the two further derivatives make the right side scale as $s^{-3}$. The left side also scales as $s/s^4=s^{-3}$. The equation keeps its form, so every length is halved when every time is divided by 16.

\section{The number for bare nickel}

Take bare nickel at 1200 K and periods of 2000 and 1000 nm. The thermal peak wavelength, 2415 nm, is comparable with these periods. Both gratings start with $a_0=20$ nm. The surface is assumed to lie well away from facet orientations, so that an isotropic $\gamma$ is a reasonable model; nickel grains near a facet orientation can have different lifetimes and a different ratio. The material inputs are rough typical values: $\gamma=2.0$ J/m$^2$ and $D_s=1.0\times10^{-10}$ m$^2$/s. A rough density and molar mass give $\Omega=0.01095$ nm$^3$, and the site density is set to $\nu=\Omega^{-2/3}=20.28$ nm$^{-2}$.

For the coefficient $B$,
\begin{align}
\frac{D_s\gamma}{k_BT}&\simeq1.21\times10^{10}\ \mathrm{s^{-1}},\nonumber\\
\Omega^2\nu&=(0.01095)^2(20.28)\simeq2.43\times10^{-3}\ \mathrm{nm^4},\nonumber\\
B&\simeq2.94\times10^7\ \mathrm{nm^4/s}.
\end{align}
Equation (\ref{tau}) then gives
\begin{align}
\tau_{2000}&=\frac{(2000)^4}{16\pi^4(2.94\times10^7)}
\simeq350\ \mathrm{s},\\
\tau_{1000}&\simeq\frac{350\ \mathrm{s}}{16}\simeq22\ \mathrm{s}.
\end{align}
In the shallow limit, the mechanism can be read off line by line:

\begin{center}
\begin{tabular}{lrr}
Quantity & 2000 nm & 1000 nm\\
Potential amplitude ($\mu$eV) & 27.0 & 108\\
Flow at each hump edge (nm$^2$/s) & 18.2 & 146\\
Hump cross-section (nm$^2$) & 12732 & 6366
\end{tabular}
\end{center}

The rows change by factors of 4, 8 and $1/2$. For the coarse grating, $12732/(2\times18.2)\simeq350$ s; for the fine one, $6366/(2\times146)\simeq22$ s. The potentials are tiny beside $k_BT\simeq0.1$ eV, so the linear flow law is justified.

The starting slopes $a_0k$ are 0.063 and 0.126. Equation (\ref{time}) predicts lifetime increases of 0.13\% and 0.51\%. Numerical integration of equation (\ref{full}) gives 350.10 and 21.97 s, with a ratio of 15.94. For a steeper pair of equal shape, with starting amplitudes of 200 and 100 nm, the coarse lifetime is 1.13 times the shallow value, but the ratio is 16.0000.

A separate calculation starts from hops between discrete surface points and obtains the potentials from changes in surface length. With an amplitude of 1 nm, and 66 points on the coarse period and 90 on the fine one, the decay rates differ by a factor of 16.01. The small excess comes from the grids. For point spacing $d$, the discrete fourth derivative replaces $k^4$ by
\begin{equation}
\left[\frac{2\sin(kd/2)}d\right]^4
\simeq k^4\left[1-\frac{(kd)^2}{6}\right],
\end{equation}
which lowers the rate by 0.15\% on the coarse period and 0.08\% on the fine one.

\section{When the factor is not sixteen}

\subsection{A fixed failure height}

Suppose a grating fails when its amplitude reaches 5 nm, and the two gratings start with equal shapes: 20 nm at the 2000 nm period and 10 nm at the 1000 nm period. The fine grating now has less amplitude to lose. In the shallow limit,
\begin{equation}
\frac{t_{2000}}{t_{1000}}
=16\,\frac{\ln(20/5)}{\ln(10/5)}=32.
\end{equation}
Integration at full slope gives 31.98. The diffusion law is unchanged; the failure criterion has changed the comparison.

\subsection{A different transport path}

Atoms may also travel through the metal. Let $z$ point down into it and let $D_v$ be the bulk diffusivity. If diffusion adjusts faster than the shape changes, the potential obeys $\nabla^2\mu=0$ and decays as $e^{-kz}$. In a metal such as nickel, vacancies make this adjustment. They diffuse much faster than $D_v$ suggests, because $D_v$ also contains their small concentration. The downward atomic flow at the surface is
\begin{equation}
J_z=-\frac{D_v}{\Omega k_BT}\,\mu_z
=\frac{D_vk}{\Omega k_BT}\,\mu .
\end{equation}
Since $h_t=-\Omega J_z$ and $\mu=\Omega\gamma k^2h$, the decay rate is $D_v\gamma\Omega k^3/k_BT$. Halving the period would then shorten the lifetime eightfold.

Evaporation gives another law. For an atomic mass $m$, an equilibrium vapour pressure $p_0$ over a flat surface and unit sticking probability, the excess evaporation flow is
\begin{equation}
\frac{p_0}{\sqrt{2\pi mk_BT}}\left(e^{\mu/k_BT}-1\right)
\simeq\frac{p_0}{\sqrt{2\pi mk_BT}}\frac{\mu}{k_BT}.
\end{equation}
Multiplication by $\Omega$ gives a decay rate proportional to $k^2$, hence a factor of 4.

With rough values $D_v=1.0\times10^{-16}$ m$^2$/s and $p_0=2.0\times10^{-6}$ Pa, the bulk path contributes 0.14\% of the surface-diffusion rate at 2000 nm, and evaporation about $10^{-4}$\%. Including all three paths gives a ratio of 15.99. The relative share of bulk diffusion grows in proportion to $\lambda$, so it matters more for coarse gratings.

\subsection{Orientation and temperature}

If the surface energy varies smoothly with surface angle $\phi$, expansion about the mean orientation gives
\begin{equation}
\gamma(\phi)\sqrt{1+h_x^2}
\simeq\gamma(0)+\gamma'(0)h_x
+\tfrac12\left[\gamma(0)+\gamma''(0)\right]h_x^2 .
\end{equation}
The linear term integrates to zero over a period. The stiffness $\gamma+\gamma''$ therefore replaces $\gamma$ in $B$. For $\gamma=\bar\gamma(1+0.01\cos4\phi)$ it is $\bar\gamma(1+0.01-0.16)=0.85\bar\gamma$, which lengthens both lifetimes by 18\% relative to the isotropic value and leaves their shallow ratio at 16. A facet orientation has a cusp in $\gamma(\phi)$. The quadratic expansion then fails, and the fourth-power law no longer follows from this argument.

Unequal temperatures also spoil the comparison. With a rough activation energy of 1.0 eV for $D_s$, a 10 K rise increases $B$ by 7.4\%. If the fine grating is hotter by that amount, the ratio becomes 17.2.

\subsection{Grain boundaries and real emitters}

A grain boundary that meets the surface cuts a groove. Consider one on an initially flat surface at $x=0$, with fixed root slope $m$ and no flow across the boundary, so $h_x(0)=m$ and $h_{xxx}(0)=0$. Define $H(p,t)=\int_0^\infty h\cos px\,dx$. Four integrations by parts turn equation (\ref{linear}) into
\begin{equation}
H_t=-B(p^2m+p^4H),\qquad
H=-\frac m{p^2}\left(1-e^{-Bp^4t}\right).
\end{equation}
Inverting at $x=0$ with $u=p(Bt)^{1/4}$ gives the depth
\begin{align}
-h(0,t)&=\frac{2m}{\pi}(Bt)^{1/4}
\int_0^\infty\frac{1-e^{-u^4}}{u^2}\,du\nonumber\\
&=\frac{2m}{\pi}(Bt)^{1/4}\int_0^\infty4u^2e^{-u^4}\,du
=\frac{2\Gamma(3/4)}{\pi}\,m(Bt)^{1/4}.
\end{align}
The second integral follows by parts, and $v=u^4$ turns it into $\Gamma(3/4)$. At $t=\tau$, $(B\tau)^{1/4}=1/k$. For a rough root slope of 0.2 the depth is about 50 nm on the coarse grating and 25 nm on the fine one. Both exceed the starting amplitude of 20 nm. The groove also spreads sideways in proportion to $(Bt)^{1/4}$, so by $t=\tau$ it disturbs a strip comparable in width with the grating period. The calculated lifetimes therefore apply inside grains much larger than a period, more than about one period from any boundary.

The absolute lifetimes are uncertain because $D_s$ is rough: a tenfold smaller value makes both about ten times longer. On this estimate the bare nickel gratings last about six minutes and 22 seconds, respectively, so a long-lived unfaceted emitter with these periods and this temperature needs slower surface transport, for example from a more refractory metal or a protective coating. A coating that blocks surface diffusion removes the premise of the fourth-power law, but it does not by itself stop diffusion through the metal. With the rough $D_v$ and $\gamma$ used above, and no mechanical resistance from the coating, that path alone would give lifetimes of about 68 hours for the coarse grating and 8.5 hours for the fine one. The lifetime here is geometric; the change in emitted spectrum as the grating flattens has not been calculated.

For a bare, unfaceted surface within these limits, a designer who halves the period at fixed starting amplitude must reduce $B$ sixteenfold to keep the same shallow-grating lifetime. The numerical output below gives the remaining digits.

\section*{Table of computed values}
\begin{verbatim}
ROUGH NICKEL INPUTS
Temperature: 1200 K
Surface energy: 2.0 J/m^2
Surface diffusivity: 1.0e-10 m^2/s
Bulk diffusivity: 1.0e-16 m^2/s
Vapour pressure: 2.0e-06 Pa
Molar mass: 0.0587 kg/mol
Density: 8900 kg/m^3
Atomic volume: 0.01095 nm^3
Site density: 20.28 nm^-2
Flattening coefficient B: 2.936e+07 nm^4/s
Thermal peak wavelength: 2415 nm
Starting amplitude: 20 nm
Coarse period: 2000 nm
Coarse starting slope ak: 0.0628 (no unit)
Coarse potential amplitude: 26.99 micro-eV
Coarse hump area: 12732.4 nm^2
Coarse peak edge flux: 18.21 nm^2/s
Coarse shallow lifetime: 349.65 s
Coarse full-slope lifetime: 350.10 s
Fine period: 1000 nm
Fine starting slope ak: 0.1257 (no unit)
Fine potential amplitude: 107.95 micro-eV
Fine hump area: 6366.2 nm^2
Fine peak edge flux: 145.66 nm^2/s
Fine shallow lifetime: 21.85 s
Fine full-slope lifetime: 21.97 s
Shallow lifetime ratio: 16.000 (no unit)
Hopping-model rate ratio: 16.010 (no unit)
Equal-amplitude full ratio: 15.939 (no unit)
Steep equal-shape ratio: 16.0000 (no unit)
Steep lifetime/shallow value: 1.130 (no unit)
Absolute failure amplitude: 5 nm
Absolute-threshold ratio: 31.98 (no unit)
NEGLECTED EFFECTS
Coarse bulk/surface rate: 0.143 %
Coarse vapour/surface rate: 9.92e-05 %
Ratio with all three paths: 15.989 (no unit)
Vacuum recession in coarse lifetime: 0.076 nm
Fourfold energy anisotropy: 1.0 %
Anisotropic lifetime factor: 1.176 (no unit)
Rough activation energy: 1.0 eV
Rate factor if 10 K hotter: 1.074 (no unit)
Ratio if fine grating 10 K hotter: 17.19 (no unit)
Rough groove root slope: 0.2 (no unit)
Groove depth at coarse lifetime: 49.7 nm
Groove depth at fine lifetime: 24.8 nm
\end{verbatim}
